# The background constant in the Ewald energy of a charged cell

## 1. Form of the answer

One point charge $q$, in units of the elementary charge $e$, sits in each periodic cell of volume $\Omega$. A uniform background of total charge $-q$ makes the cell neutral. The medium has a linear, isotropic relative permittivity $\varepsilon$. With $C=e^2/(4\pi\varepsilon_0)$, the energy per cell, less that of the same charge isolated in the same medium, must be

$$E=\frac{Cq^2}{2\varepsilon}\,\xi ,\qquad \xi=-\frac{\alpha}{L},\qquad L=\Omega^{1/3}.$$

Here $\xi$ is an inverse length, and for a fixed cell shape $L$ is the only physical length in the problem, so $\alpha$ is a pure number set by the shape.

The Ewald method introduces a second length, $1/\eta$, by dividing the Coulomb potential into a short-range and a long-range part. This length is a computational choice and must drop out. The short-range part also acts on the background, whose density is proportional to $1/\Omega$. A term proportional to $1/\Omega$, with the dimension of an inverse length and built from $\eta$ alone, must be a number times $1/(\Omega\eta^2)$. The derivation below gives $-\pi$ for that number:

$$\boxed{\xi=\sum_{\mathbf R\ne0}\frac{\operatorname{erfc}(\eta R)}{R}+\frac{4\pi}{\Omega}\sum_{\mathbf G\ne0}\frac{e^{-G^2/4\eta^2}}{G^2}-\frac{2\eta}{\sqrt\pi}-\frac{\pi}{\Omega\eta^2}} \tag{1}$$

The $\mathbf R$ are lattice vectors and the $\mathbf G$ reciprocal vectors, with $\mathbf G\cdot\mathbf R$ a multiple of $2\pi$. The last term is constant in the sense that it does not depend on position; it does depend on $\Omega$ and $\eta$.

## 2. An energy defined without ambiguous sums

The bare Coulomb sum over $\mathbf R$ diverges. Replace $1/r$ by $v_\kappa(r)=e^{-\kappa r}/r$, and let $\kappa\to0$ at the end. Its space integral is

$$\int v_\kappa\,d^3r=4\pi\int_0^\infty r e^{-\kappa r}dr=\frac{4\pi}{\kappa^2}.$$

In units of $Cq^2/2\varepsilon$, the energy per cell has three parts. Point charges acting on each other give $\sum_{\mathbf R\ne0}v_\kappa(R)$. Points and background give $-2\times4\pi/(\Omega\kappa^2)$, because the cross term occurs twice in the quadratic energy. The background acting on itself gives $+4\pi/(\Omega\kappa^2)$. Hence

$$\xi=\lim_{\kappa\to0}\left[\sum_{\mathbf R\ne0}v_\kappa(R)-\frac{4\pi}{\Omega\kappa^2}\right]. \tag{2}$$

To turn this into a statement about a potential, define

$$\psi_\kappa(\mathbf r)=\sum_{\mathbf R}v_\kappa(|\mathbf r-\mathbf R|)-\frac{4\pi}{\Omega\kappa^2}
=\frac{4\pi}{\Omega}\sum_{\mathbf G\ne0}\frac{e^{i\mathbf G\cdot\mathbf r}}{G^2+\kappa^2}.$$

The subtraction has removed the $\mathbf G=0$ coefficient. The limit $\psi$ has coefficients $4\pi/(\Omega G^2)$ and therefore obeys

$$\nabla^2\psi=-4\pi\left[\sum_{\mathbf R}\delta(\mathbf r-\mathbf R)-\frac1\Omega\right],\qquad \int_\Omega\psi\,d^3r=0.$$

The coefficients of $\psi_\kappa-\psi$ are $-4\pi\kappa^2/[\Omega G^2(G^2+\kappa^2)]$. They fall as $G^{-4}$, so their sum converges absolutely in three dimensions and is of order $\kappa^2$. Also $1/r-v_\kappa(r)\to\kappa$ at the origin. The bracket in (2) is $\psi_\kappa-v_\kappa$ at the origin, so it equals

$$\lim_{r\to0}\left[\psi(\mathbf r)-\frac1r\right]+\kappa+O(\kappa^2),$$

and therefore $\xi=\lim_{r\to0}[\psi-1/r]$.

The zero mean of $\psi$ is a convenience. Adding a constant to the potential changes the energy by half that constant times the total charge of the cell, and this charge is zero. The periodic solution does exclude a macroscopic field.

## 3. Splitting the potential

Write $1/r=\operatorname{erfc}(\eta r)/r+\operatorname{erf}(\eta r)/r$. The second part is the potential $\phi$ of the normalized Gaussian $g(r)=(\eta/\sqrt\pi)^3e^{-\eta^2r^2}$. To confirm this, use the radial Poisson equation $(r\phi)''=-4\pi rg$. With $r\phi=\operatorname{erf}(\eta r)$, the left side is

$$\frac{d}{dr}\left(\frac{2\eta}{\sqrt\pi}e^{-\eta^2r^2}\right)=-\frac{4\eta^3r}{\sqrt\pi}e^{-\eta^2r^2},$$

which is also the right side. The transform of $g$ is $e^{-G^2/4\eta^2}$, so the long-range part has transform $(4\pi/G^2)e^{-G^2/4\eta^2}$. The short-range part has the remainder,

$$\frac{4\pi}{G^2}\left(1-e^{-G^2/4\eta^2}\right)\longrightarrow\frac{\pi}{\eta^2}\qquad(G\to0).$$

The limit follows from $1-e^{-x}\simeq x$. It can also be found directly. Integrating by parts, with a vanishing boundary term,

$$4\pi\int_0^\infty r\operatorname{erfc}(\eta r)\,dr
=4\pi\,\frac{\eta}{\sqrt\pi}\int_0^\infty r^2e^{-\eta^2r^2}dr
=4\pi\,\frac{\eta}{\sqrt\pi}\,\frac{\sqrt\pi}{4\eta^3}
=\frac{\pi}{\eta^2}.$$

The short-range potentials of all lattice charges thus have cell mean $\pi/(\Omega\eta^2)$. The long-range sum over $\mathbf G\ne0$ has mean zero. Since $\psi$ has mean zero,

$$\psi(\mathbf r)=\sum_{\mathbf R}\frac{\operatorname{erfc}(\eta|\mathbf r-\mathbf R|)}{|\mathbf r-\mathbf R|}
+\frac{4\pi}{\Omega}\sum_{\mathbf G\ne0}\frac{e^{i\mathbf G\cdot\mathbf r-G^2/4\eta^2}}{G^2}
-\frac{\pi}{\Omega\eta^2}. \tag{3}$$

The same sign follows from counting energies. The background enters the short-range energy as $-2+1=-1$ times $\pi/(\Omega\eta^2)$, as in Section 2.

Now subtract $1/r$ and let $r\to0$. The $\mathbf R=0$ term becomes

$$\frac{\operatorname{erfc}(\eta r)}r-\frac1r=-\frac{\operatorname{erf}(\eta r)}r\longrightarrow-\frac{2\eta}{\sqrt\pi},$$

and (1) follows.

## 4. Why the splitting parameter drops out

Differentiate (1) term by term. The real-space terms give $-(2/\sqrt\pi)e^{-\eta^2R^2}$ for $\mathbf R\ne0$, and the self term gives the missing $\mathbf R=0$ member, $-2/\sqrt\pi$. In the reciprocal sum the derivative brings down $G^2/(2\eta^3)$, which cancels $1/G^2$ and leaves $(2\pi/\Omega\eta^3)e^{-G^2/4\eta^2}$. The constant gives $+2\pi/(\Omega\eta^3)$, the missing $\mathbf G=0$ member. Thus

$$\frac{d\xi}{d\eta}=-\frac2{\sqrt\pi}\sum_{\mathbf R}e^{-\eta^2R^2}
+\frac{2\pi}{\Omega\eta^3}\sum_{\mathbf G}e^{-G^2/4\eta^2}. \tag{4}$$

A Gaussian $e^{-\eta^2r^2}$ has transform $(\pi/\eta^2)^{3/2}e^{-G^2/4\eta^2}$. Expanding its periodic sum in Fourier series and setting $\mathbf r=0$ gives

$$\sum_{\mathbf R}e^{-\eta^2R^2}=\frac{\pi^{3/2}}{\Omega\eta^3}\sum_{\mathbf G}e^{-G^2/4\eta^2}.$$

Multiplication by $2/\sqrt\pi$ shows that the two sums in (4) cancel.

Invariance fixes the constant up to a number independent of $\eta$; the energy (2) fixes that number. A code can therefore be independent of $\eta$ and still carry a fixed offset, so its absolute value needs a separate check.

The two limits show how the terms share the work. For large $\eta$ the real-space sum and the constant vanish, and the reciprocal sum balances the growing self term. For small $\eta$ the reciprocal sum and the self term vanish. The real-space sum then grows as $\pi/(\Omega\eta^2)$, and the constant removes this growth.

## 5. Several charges and anisotropic media

For charges $q_i$ at $\mathbf r_i$ with net charge $Q=\sum_iq_i$,

$$E=\frac C{2\varepsilon}\left[\xi\sum_iq_i^2+\sum_{i\ne j}q_iq_j\psi(\mathbf r_i-\mathbf r_j)\right].$$

The constant multiplies $\sum_iq_i^2+\sum_{i\ne j}q_iq_j=Q^2$. Its energy is $-\pi CQ^2/(2\varepsilon\Omega\eta^2)$, which vanishes for a neutral set. A neutral crystal therefore cannot reveal its omission.

A finite amorphous cell generally has a permittivity tensor $\boldsymbol\varepsilon$. For a symmetric positive tensor, the equation $\nabla\cdot(\boldsymbol\varepsilon\nabla\phi)=-4\pi\rho$ becomes an ordinary Poisson equation under $\mathbf r=\boldsymbol\varepsilon^{1/2}\mathbf u$. The cell vectors become $\mathbf a'=\boldsymbol\varepsilon^{-1/2}\mathbf a$, and the delta function brings a factor $(\det\boldsymbol\varepsilon)^{-1/2}$. Hence

$$E=\frac{Cq^2}{2\sqrt{\det\boldsymbol\varepsilon}}\;\xi[\mathbf a'],$$

where every length and the volume in (1) refer to the transformed cell. For $\boldsymbol\varepsilon=\varepsilon\mathbf 1$, $\xi[\mathbf a']=\sqrt\varepsilon\,\xi$ and the prefactor contains $\varepsilon^{-3/2}$, so the isotropic result returns.

## 6. Implementation and numerical checks

With cutoffs $R_{\max}=x/\eta$ and $G_{\max}=2\eta x$, both sums are truncated where their Gaussian factor is $e^{-x^2}$. For a cubic cell, equal exponents in the first shells require $\eta^2L^2=\pi^2/(\eta^2L^2)$, or $\eta=\sqrt\pi/L$. This is a convenient starting value.

A reference free of Gaussians comes from (2). Section 2 shows that its bracket, less $\kappa$, approaches $\xi$ with a remainder that is a power series in $\kappa^2$ for small $\kappa$. For a cubic cell of unit length, extrapolation from $\kappa=0.6,0.8,1.0,1.2$ gives $\alpha=2.837298$; equation (1) gives $2.837297$. For a triclinic cell with vectors $(1,0,0)$, $(0.2,1.05,0)$ and $(0.1,-0.15,0.95)$, both routes give $\xi=-2.844934$.

A neutral pair tests the cancellation of Section 5. With charges $+1$ at the corner and $-1$ at the centre of the unit cube, and $C=\varepsilon=1$, the energy computed without the constant is $-2.035362$, as is the screened reference.

## 7. A charged defect in a GaAs cell

Consider a localized defect of charge $+2$ in a cubic cell of $3\times3\times3$ conventional GaAs cells. A lattice constant set to $0.565$ nm, as an input chosen for this example, gives $L=1.695$ nm and $\Omega=4.870$ nm³; the rough static permittivity is $13$. The prefactor is

$$\frac{Cq^2}{2\varepsilon}=\frac{1.43996\times4}{2\times13}=0.22153\ \text{eV nm},$$

so that

$$E=-\frac{0.22153\times2.8373}{1.695}=-0.3708\ \text{eV}.$$

In this model, $+0.37$ eV must be added to the finite-cell energy to reach the isolated defect.

At $\eta=1.0$ nm⁻¹ the terms of (1), in their order there, are

$$0.0138+0.0083-0.2500-0.1429=-0.3708\ \text{eV}.$$

At $\eta=3.0$ nm⁻¹ the reciprocal and self terms are $0.3950$ and $-0.7499$ eV and the constant is $-0.0159$ eV, but the total is unchanged. Without the constant the results are $-0.2279$ and $-0.3549$ eV. A large $\eta$ hides the fault without curing it.

## 8. What omission does to a size extrapolation

Omitting the constant adds $\pi Cq^2/(2\varepsilon\Omega\eta^2)$. Its effect on a series of cubic cells depends on what is held fixed.

**Fixed $\eta$.** The false energy scales as $L^{-3}$, and the result becomes

$$E_{\text{no const}}=\frac{Cq^2}{2\varepsilon}\left(-\frac\alpha L+\frac{\pi}{\eta^2L^3}\right).$$

Setting the derivative with respect to $L$ to zero gives $L=\sqrt{3\pi/\alpha}/\eta$, about $1.8$ nm for $\eta=1.0$ nm⁻¹. The energy has a minimum there, which explains the uneven sequence $-0.0739$, $-0.2279$, $-0.2178$ eV at $L=1.130$, $1.695$, $2.260$ nm. The correct values are $-0.5562$, $-0.3708$, $-0.2781$ eV. A least-squares line in $1/L$ through the faulty values extrapolates to $-0.3991$ eV, whereas the correct series extrapolates to zero.

**Fixed $\eta L=c$.** Now $\Omega\eta^2=c^2L$, so the false energy scales as $1/L$. It changes the apparent Madelung constant to $\alpha-\pi/c^2$. For $c=2$ this is $2.0519$ instead of $2.8373$. The extrapolated limit remains zero, so a correct limit does not prove that the finite-cell energies are correct.

## 9. Physical terms with the same volume dependence

Some genuine corrections also scale as $1/\Omega$, but they do not contain $\eta$. Give the defect charge a Gaussian density of standard deviation $s$, and let the screening depend on wavevector through the model

$$\frac1{\varepsilon(k)}=\frac1\varepsilon+\left(1-\frac1\varepsilon\right)\frac{k^2}{k^2+\kappa_s^2}.$$

It gives full screening at long range and none at very short range. The periodic energy less the isolated one, in units of $Cq^2/2$, is

$$D=\frac1\Omega\sum_{\mathbf G\ne0}f(G)-\int\frac{d^3k}{(2\pi)^3}f(k),$$

$$f(k)=\frac{4\pi}{\varepsilon k^2}e^{-k^2s^2}+\left(1-\frac1\varepsilon\right)\frac{4\pi}{k^2+\kappa_s^2}e^{-k^2s^2}.$$

For the first part of $f$, use (1) with $\eta=1/(2s)$. Its reciprocal sum equals $\xi+1/(s\sqrt\pi)+4\pi s^2/\Omega$, apart from the small real-space sum. The isolated integral is $(2/\pi)\int_0^\infty e^{-k^2s^2}dk=1/(s\sqrt\pi)$ and cancels the middle term. For the second part, Poisson summation over all $\mathbf G$ reproduces the integral plus interactions between distant images, which are exponentially small. The excluded $\mathbf G=0$ term must then be subtracted. For $s$ and $1/\kappa_s$ much smaller than $L$,

$$D\simeq\frac1\varepsilon\left(\xi+\frac{4\pi s^2}{\Omega}\right)-\left(1-\frac1\varepsilon\right)\frac{4\pi}{\Omega\kappa_s^2}.$$

With $s=1/\kappa_s=0.10$ nm, chosen for illustration, the width adds $0.0057$ eV and short-range screening adds $-0.0686$ eV. The energy becomes $-0.4337$ eV, and direct evaluation of the sum minus the integral gives the same value. In a defect calculation, the screening term should be added only after checking that the chosen alignment of the electrostatic potential has not already included it.

## 10. The model beside real GaAs

Cubic symmetry makes an isotropic permittivity appropriate for unstrained GaAs, and the parameters used are rough typical values. One important assumption is the choice of screening. In a supercell calculation the images are screened by the permittivity that the chosen electronic-structure method itself gives, which can differ from the measured value. If the ions are clamped, a rough electronic permittivity of $11$ replaces $13$, and the point-charge energy becomes $-0.4383$ eV, about 18% larger in magnitude. Short-range screening with the assumed $0.10$ nm has a similar effect, and the two changes together raise the correction of $0.37$ eV by more than $0.1$ eV. That length is probably too long for GaAs, however. The term scales as its square, so a length of $0.05$ nm, about the Thomas-Fermi length of the valence electrons, gives only $-0.017$ eV. This identification is rough, because the term is set by the small-$k$ curvature of $1/\varepsilon(k)$. A model semiconductor dielectric function with $\varepsilon(k)\simeq1+[1/(\varepsilon-1)+1.56\,k^2/k_{TF}^2]^{-1}$ at small $k$, where $k_{TF}$ is the Thomas-Fermi wavevector, corresponds to a length near $0.06$ nm and gives about $-0.024$ eV. The charge-width term also scales as a square: it has the opposite sign and reaches about $0.05$ eV at $s=0.30$ nm. These physical inputs limit the accuracy, although the Ewald sum itself is converged much further.

Free carriers matter less in this example. For $10^{16}$ cm⁻³ at $300$ K, the Debye length $\lambda=\sqrt{\varepsilon\varepsilon_0k_BT/(e^2n)}$, where $n$ is the carrier density, is $43.1$ nm. In linear screening, $(e^{-r/\lambda}-1)/r\to-1/\lambda$ at the defect, which shifts the isolated-defect energy by $-0.22153/43.1=-0.0051$ eV. This is only an estimate of size: within about $7$ nm of the defect, the screened potential energy of an electron exceeds $k_BT$ in magnitude, and linear screening is not accurate there. The carrier density is $0.022$ of the effective band density for a rough electron mass of $0.07$ free-electron masses, so nondegenerate statistics are adequate. Heavy doping would require a different screening length. A defect state that spreads across the cell would invalidate the localized-charge model itself.

The complete numerical output follows.

## Calculated quantities

```
Dimensionless tests, unit cell length 1
Madelung constant alpha, Ewald       = 2.837297
alpha, screened direct sum           = 2.837298
xi triclinic, Ewald                  = -2.844934
xi triclinic, screened direct sum    = -2.844934
neutral pair energy, no constant     = -2.035362
neutral pair, screened direct sum    = -2.035362
Laplacian of potential (4 pi=12.5664) = 12.5662
GaAs example, rough inputs
lattice constant = 0.565 nm, cell length L = 1.695 nm
cell volume = 4.870 nm^3, charge = +2 e, eps = 13
C = 1.43996 eV nm, C q^2/(2 eps) = 0.22153 eV nm
eta(1/nm)  real    recip    self     const    total   no const (eV)
  1.0    0.0138   0.0083  -0.2500  -0.1429  -0.3708  -0.2279
  1.5    0.0003   0.0674  -0.3750  -0.0635  -0.3708  -0.3073
  2.0    0.0000   0.1648  -0.4999  -0.0357  -0.3708  -0.3351
  3.0    0.0000   0.3950  -0.7499  -0.0159  -0.3708  -0.3549
Cell sizes at eta = 1.0 1/nm: L (nm), total, no const (eV)
  1.130   -0.5562   -0.0739
  1.695   -0.3708   -0.2279
  2.260   -0.2781   -0.2178
line in 1/L, limit with constant     = 0.0000 eV
line in 1/L, limit without constant  = -0.3991 eV
power of L in the false energy       = -3.000
false alpha without const, eta L = 2 : 2.0519
Neglected effects, rough inputs
charge width s = 0.10 nm, screening length = 0.10 nm
shift from charge width              = 0.0057 eV
shift from short-range screening     = -0.0686 eV
energy with both, sum minus integral = -0.4337 eV
energy with clamped ions, eps = 11   = -0.4383 eV
carriers = 1e+16 cm^-3, T = 300 K, mass = 0.07 m_e
Debye length                         = 43.1 nm
carrier shift of isolated defect     = -0.0051 eV
carrier density / band density       = 0.022
thermal energy kT                    = 0.0259 eV
finite-cell correction to add, -E    = 0.3708 eV
```
